# Apparent barrier for thermionic emission over a Gaussian barrier distribution: a numerical check

```python
# Result under test: for parallel thermionic emission over barriers with a
# Gaussian distribution (mean phi_mean, standard deviation sigma), the single
# barrier giving the same current is phi_mean - sigma^2/(2 kT).
# Energies in eV, lengths in nm, field F in V/nm, velocities in cm/s.
# s = sigma/kT; a_img/x is the image-force energy at distance x from the metal.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, dblquad, simpson
from scipy.optimize import minimize_scalar
from scipy.special import expit
from scipy.stats import norm

T, sigma, phi_mean = 300.0, 0.10, 1.40
F, eps_opt, m_rel, mobility = 0.05, 2.0, 0.5, 1.0
patch_side, pad_area, small_pad_side = 100.0, 1e12, 1e4
T_hot = 378.0
k_eV = c.k / c.e
kT = k_eV * T
s = sigma / kT
mass = m_rel * c.m_e


def boltzmann_average(temp, power=0, z_low=-16.0):
    """Integral of z^power * Gaussian * exp(-(phi-phi_mean)/kT)."""
    ratio = sigma / (k_eV * temp)
    f = lambda z: z**power * norm.pdf(z) * np.exp(-ratio * z)
    return quad(f, z_low, 10.0, limit=300, epsabs=0, epsrel=1e-10)[0]


# Disorder average, from its definition and from the closed formula
average = boltzmann_average(T)
shift_numeric = kT * np.log(average)
shift = sigma**2 / (2 * kT)
assert abs(shift_numeric - shift) < 1e-7
shift_hot = sigma**2 / (2 * k_eV * T_hot)
assert abs(k_eV * T_hot * np.log(boltzmann_average(T_hot)) - shift_hot) < 1e-7

# Which barriers carry the current
z_mean = boltzmann_average(T, 1) / average
z_std = np.sqrt(boltzmann_average(T, 2) / average - z_mean**2)
depth = sigma**2 / kT
assert abs(sigma * z_mean + depth) < 1e-6
assert abs(z_std - 1) < 1e-5

# Arrhenius slope of ln(J/T^2), by finite difference
beta = [1 / (k_eV * t) for t in (T - 1, T + 1)]
log_j = [-b * phi_mean + np.log(boltzmann_average(t))
         for b, t in zip(beta, (T - 1, T + 1))]
slope_energy = -(log_j[1] - log_j[0]) / (beta[1] - beta[0])
assert abs(slope_energy - (phi_mean - depth)) < 1e-4

# Emission law: Fermi distribution over normal and parallel energies
phi_test = 0.8
double = dblquad(lambda u, v: 1 / (np.exp(u + v) + np.exp(-phi_test / kT)),
                 0, 40, 0, 40)[0]
assert abs(double - 1) < 1e-5
richardson = 4 * np.pi * c.e * mass * c.k**2 / c.h**3 * 1e-4
v_R = np.sqrt(c.k * T / (2 * np.pi * mass)) * 100
N_c = 2 * (2 * np.pi * mass * c.k * T / c.h**2)**1.5 * 1e-6
assert abs(c.e * N_c * v_R / (richardson * T**2) - 1) < 1e-9

# Schottky lowering
a_img = c.e / (16 * np.pi * c.epsilon_0 * eps_opt) * 1e9
x_top = np.sqrt(a_img / F)
lowering = 2 * np.sqrt(a_img * F)
found = minimize_scalar(lambda x: F * x + a_img / x, bounds=(0.2, 15),
                        method="bounded", options={"xatol": 1e-9})
assert abs(found.fun - lowering) < 1e-9 and abs(found.x - x_top) < 1e-4
J_uniform = richardson * T**2 * np.exp(-(phi_mean - lowering) / kT)
J_average = J_uniform * average
phi_apparent = kT * np.log(richardson * T**2 / J_average) + lowering
assert abs(phi_apparent - (phi_mean - shift)) < 1e-7

# Missing low tail, and electrodes with a finite number of patches
share_3 = norm.cdf(3 - s)
assert abs(boltzmann_average(T, z_low=-3.0) / average - share_3) < 1e-6
shift_cut3 = shift + kT * np.log(share_3)
n_patch = pad_area / patch_side**2
z_deepest = norm.ppf(1 / n_patch)
lost_share = norm.cdf(z_deepest + s)
n_small = int(round((small_pad_side / patch_side)**2))
shift_small_est = shift + kT * np.log(norm.cdf(-norm.ppf(1 / n_small) - s))
rng = np.random.default_rng(7)
samples = [np.mean(np.exp(-s * rng.standard_normal(n_small)))
           for _ in range(400)]
shift_small = kT * np.log(np.median(samples))
assert shift_small < shift - 0.005
assert abs(shift_small - shift_small_est) < 0.010  # sharp cutoff is rough

# Tunnelling near the top of the image-force barrier (WKB)
h2_2m = c.hbar**2 / (2 * mass * c.e) * 1e18
h_omega = np.sqrt(2 * h2_2m * 2 * F / x_top)
nodes, weights = np.polynomial.legendre.leggauss(80)
theta, weights = nodes * np.pi / 2, weights * np.pi / 2


def tunnelling_ratio(phi):
    """WKB over classical current; reflection near the metal is left out."""
    top = phi - lowering
    energy = np.linspace(0, top + 25 * kT, 6001)
    mid = (phi - energy) / (2 * F)
    half2 = np.maximum(mid**2 - a_img / F, 0)
    under = energy < top
    mid_u, half_u = mid[under][:, None], np.sqrt(half2[under])[:, None]
    integral = (np.cos(theta)**2 / np.sqrt(mid_u + half_u * np.sin(theta))
                ) @ weights
    exponent = -2 * np.pi * (energy - top) / h_omega
    exponent[under] = 2 * np.sqrt(F / h2_2m) * half2[under] * integral
    supply = np.log1p(np.exp(-energy / kT))
    current = simpson(expit(-exponent) * supply, x=energy)
    return current / (kT * np.exp(-top / kT))


tunnel_low = tunnelling_ratio(phi_mean - depth)
tunnel_mean = tunnelling_ratio(phi_mean)
b = h_omega / (2 * np.pi * kT)
assert abs(tunnel_low / (np.pi * b / np.sin(np.pi * b)) - 1) < 0.15
assert abs(tunnel_low / tunnel_mean - 1) < 0.01
tunnel_shift = -kT * np.log(tunnel_low)

# Return to the metal by scattering: drift and diffusion beyond the top
potential = lambda x: lowering - F * x - a_img / x
length = quad(lambda x: np.exp(potential(x) / kT), x_top, x_top + 15)[0]
diffusion = mobility * kT
v_D = diffusion / (length * 1e-7)
transport_factor = 1 / (1 + v_R / v_D)
M = 600
x = np.linspace(x_top, x_top + 15, M + 1)
step = np.diff(potential(x)) / kT
rate = diffusion / ((x[1] - x[0]) * 1e-7)
forward, backward = rate * (1 - step / 2), rate * (1 + step / 2)
matrix = np.diag(forward) - np.diag(backward[:-1], 1)
matrix[0, 0] += v_R
for i in range(1, M):
    matrix[i, i] += backward[i - 1]
    matrix[i, i - 1] -= forward[i - 1]
source = np.zeros(M)
source[0] = v_R
density = np.linalg.solve(matrix, source)
assert abs((1 - density[0]) / transport_factor - 1) < 0.01
transport_shift = -kT * np.log(transport_factor)

# Influence of average surroundings on the axis of a low disc-shaped patch
radius = patch_side / np.sqrt(np.pi)
disc = lambda z: 1 - z / np.hypot(z, radius)
kernel = quad(lambda r: x_top * r / (r * r + x_top**2)**1.5, 0, radius,
              points=[x_top], limit=200)[0]
assert abs(kernel - disc(x_top)) < 1e-7
patch = minimize_scalar(lambda z: F * z + a_img / z + depth * disc(z),
                        bounds=(0.2, 15), method="bounded")
patch_rise = depth + lowering - patch.fun
assert abs(patch_rise / (depth * x_top / radius) - 1) < 0.15
radius_limit = depth / F

print(f"temperature: {T:.0f} K; kT: {kT:.6f} eV")
print(f"standard deviation sigma: {sigma:.2f} eV; s = sigma/kT: {s:.4f}")
print(f"mean zero-field barrier: {phi_mean:.2f} eV")
print(f"field: {F*10:.2f} MV/cm; optical permittivity: {eps_opt:.1f}")
print(f"mass: {m_rel:.2f} free masses; mobility: {mobility:.1f} cm2/Vs")
print(f"average enhancement, quadrature: {average:.1f}")
print(f"average enhancement, formula: {np.exp(s*s/2):.1f}")
print(f"barrier shift, quadrature: {shift_numeric:.4f} eV")
print(f"barrier shift, formula: {shift:.4f} eV")
print(f"apparent zero-field barrier: {phi_apparent:.4f} eV")
print(f"centre of current-carrying barriers: {phi_mean-depth:.4f} eV")
print(f"their depth below the mean: {depth:.4f} eV = {s:.2f} sigma")
print(f"width of current-weighted distribution: {sigma*z_std:.4f} eV")
print(f"area fraction below that centre: {norm.cdf(-s):.2e}")
print(f"Arrhenius energy + Schottky lowering: {slope_energy:.4f} eV")
print(f"Arrhenius energy at this field: {slope_energy-lowering:.4f} eV")
print(f"Schottky lowering: {lowering:.4f} eV")
print(f"distance of barrier top from metal: {x_top:.3f} nm")
print(f"apparent barrier at this field: {phi_apparent-lowering:.4f} eV")
print(f"Richardson constant: {richardson:.2f} A/cm2K2")
print(f"current density, all patches at mean: {J_uniform:.3e} A/cm2")
print(f"current density, Gaussian patches: {J_average:.3e} A/cm2")
print(f"barrier shift at {T_hot:.0f} K: {shift_hot:.4f} eV")
print(f"current share left if tail is cut at 3 sigma: {share_3:.4f}")
print(f"barrier shift with tail cut at 3 sigma: {shift_cut3:.4f} eV")
print(f"patch side: {patch_side:.0f} nm; electrode: {pad_area/1e12:.1f} mm2")
print(f"number of patches: {n_patch:.2e}")
print(f"typical deepest patch: {-z_deepest:.2f} sigma below mean")
print(f"share of ideal current beyond it: {lost_share:.4f}")
print(f"small electrode side: {small_pad_side/1000:.0f} um; "
      f"patches: {n_small}")
print(f"small electrode, median shift of 400: {shift_small:.4f} eV")
print(f"small electrode, cutoff estimate: {shift_small_est:.4f} eV")
print(f"WKB tunnelling factor, low patch: {tunnel_low:.3f}")
print(f"WKB tunnelling factor, mean patch: {tunnel_mean:.3f}")
print(f"change of apparent barrier, WKB tunnelling: {tunnel_shift:+.4f} eV")
print(f"thermal emission velocity v_R: {v_R:.3e} cm/s")
print(f"drift-diffusion velocity v_D: {v_D:.3e} cm/s")
print(f"current factor from scattering beyond top only: {transport_factor:.4f}")
print(f"change of apparent barrier, scattering beyond top only: {transport_shift:+.4f} eV")
print(f"radius of disc with the patch area: {radius:.1f} nm")
print(f"rise of low-patch barrier on its axis, surroundings: {patch_rise:.4f} eV")
print(f"radius at which depth/radius equals field: {radius_limit:.2f} nm")
print("tests ok")
```

Running it gives:

```
temperature: 300 K; kT: 0.025852 eV
standard deviation sigma: 0.10 eV; s = sigma/kT: 3.8682
mean zero-field barrier: 1.40 eV
field: 0.50 MV/cm; optical permittivity: 2.0
mass: 0.50 free masses; mobility: 1.0 cm2/Vs
average enhancement, quadrature: 1774.7
average enhancement, formula: 1774.7
barrier shift, quadrature: 0.1934 eV
barrier shift, formula: 0.1934 eV
apparent zero-field barrier: 1.2066 eV
centre of current-carrying barriers: 1.0132 eV
their depth below the mean: 0.3868 eV = 3.87 sigma
width of current-weighted distribution: 0.1000 eV
area fraction below that centre: 5.48e-05
Arrhenius energy + Schottky lowering: 1.0132 eV
Arrhenius energy at this field: 0.8234 eV
Schottky lowering: 0.1897 eV
distance of barrier top from metal: 1.897 nm
apparent barrier at this field: 1.0169 eV
Richardson constant: 60.09 A/cm2K2
current density, all patches at mean: 2.520e-14 A/cm2
current density, Gaussian patches: 4.473e-11 A/cm2
barrier shift at 378 K: 0.1535 eV
current share left if tail is cut at 3 sigma: 0.1926
barrier shift with tail cut at 3 sigma: 0.1508 eV
patch side: 100 nm; electrode: 1.0 mm2
number of patches: 1.00e+08
typical deepest patch: 5.61 sigma below mean
share of ideal current beyond it: 0.0406
small electrode side: 10 um; patches: 10000
small electrode, median shift of 400: 0.1806 eV
small electrode, cutoff estimate: 0.1722 eV
WKB tunnelling factor, low patch: 1.640
WKB tunnelling factor, mean patch: 1.640
change of apparent barrier, WKB tunnelling: -0.0128 eV
thermal emission velocity v_R: 3.804e+06 cm/s
drift-diffusion velocity v_D: 2.192e+05 cm/s
current factor from scattering beyond top only: 0.0545
change of apparent barrier, scattering beyond top only: +0.0752 eV
radius of disc with the patch area: 56.4 nm
rise of low-patch barrier on its axis, surroundings: 0.0135 eV
radius at which depth/radius equals field: 7.74 nm
tests ok
```
